# Three Azimuthally Polarized Beams and the Inversion of the Hexagonal Interference Pattern: a program that tests the result

```python
"""
Result under test: three equal coherent beams at azimuths 0, 120, 240 degrees,
polarized azimuthally (TE), give |E|^2 = (9 - I_scalar)/2 in units of one beam.
Scalar peaks (9) become exact zeros; scalar zeros become maxima of 4.5.
Symbols: theta polar angle, k wavenumber, G = sqrt(3) k sin(theta),
a = period of the zeros, psi = polarization tilt from TE towards TM,
C = sum of the cosines of the three pair phase differences.
Lengths are in nm. Intensities are in units of one beam alone.
"""
import numpy as np
from scipy.optimize import minimize, brentq

rng = np.random.default_rng(7)
azimuth = 2*np.pi*np.arange(3)/3
z_axis = np.array([0.0, 0.0, 1.0])


def make_beams(k, theta, psi=0.0, phi=azimuth):
    """Wavevectors, TE/TM mixed polarizations, and unit directions."""
    direction = np.column_stack([np.sin(theta)*np.cos(phi),
                                 np.sin(theta)*np.sin(phi),
                                 np.cos(theta)*np.ones(3)])
    te = np.cross(z_axis, direction)
    te /= np.linalg.norm(te, axis=1)[:, None]
    tm = np.cross(te, direction)
    return k*direction, np.cos(psi)*te + np.sin(psi)*tm, direction


def field(points, wavevectors, polarizations, amplitudes=np.ones(3)):
    waves = np.exp(1j*np.atleast_2d(points) @ wavevectors.T)*amplitudes
    return waves @ polarizations


def intensity(*args):
    return np.sum(np.abs(field(*args))**2, axis=1)


# Example parameters (rough typical values for ultraviolet interference work)
wavelength = 355.0
theta_air = np.radians(45.0)
n_resist, kappa_resist, thickness = 1.7, 0.01, 200.0
beam_dose, clearing_dose = 20.0, 30.0
k_air = 2*np.pi/wavelength
theta_resist = np.arcsin(np.sin(theta_air)/n_resist)
kv, te, directions = make_beams(n_resist*k_air, theta_resist)
period = 2*wavelength/(3*np.sin(theta_air))
site_spacing = period/np.sqrt(3)
G = np.sqrt(3)*k_air*np.sin(theta_air)

# Inversion and channel decomposition, at random points in three dimensions
points = rng.uniform(-900, 900, (400, 3))
waves = np.exp(1j*points @ kv.T)
scalar = np.abs(waves.sum(axis=1))**2
vector = intensity(points, kv, te)
assert np.allclose(vector, (9-scalar)/2, atol=1e-11)
plus = np.abs(waves @ np.exp(1j*azimuth))**2
minus = np.abs(waves @ np.exp(-1j*azimuth))**2
assert np.allclose(scalar+plus+minus, 9, atol=1e-11)
assert np.allclose(vector, (plus+minus)/2, atol=1e-11)
assert np.max(np.abs(np.sum(kv*te, axis=1))) < 1e-14


def plane_value(xy, amplitudes=np.ones(3)):
    return intensity(np.array([xy[0], xy[1], 0.0]), kv, te, amplitudes)[0]


# Extrema and their spacings by numerical search, without lattice formulas
def search(sign):
    values, places = [], []
    for start in rng.uniform(-1.2, 1.2, (40, 2)):
        found = minimize(lambda q: sign*plane_value(wavelength*q), start)
        values.append(sign*found.fun)
        places.append(wavelength*found.x)
    places = np.array(places)
    gaps = np.linalg.norm(places[:, None]-places[None], axis=2)
    return np.array(values), gaps[gaps > 0.05*wavelength].min()


low_values, low_gap = search(1)
high_values, high_gap = search(-1)
assert np.max(np.abs(low_values)) < 1e-7
assert np.max(np.abs(high_values-4.5)) < 1e-7
assert abs(low_gap/period-1) < 1e-3
assert abs(high_gap/site_spacing-1) < 1e-3

# Saddle midway between neighbouring maxima
h = 1e-3*period
saddle = plane_value([period/2, 0])
along_x = [plane_value([period/2+s*h, 0]) for s in (-1, 1)]
along_y = [plane_value([period/2, s*h]) for s in (-1, 1)]
assert abs(saddle-4) < 1e-11
assert max(along_x) < saddle < min(along_y)
assert abs(along_x[1]-along_x[0]) < 1e-9
assert abs(along_y[1]-along_y[0]) < 1e-9

# Circular polarization of opposite handedness at the two maxima
spins = []
for sign in (-1, 1):
    e = field(np.array([0, sign*site_spacing, 0]), kv, te)[0]
    assert abs(np.sum(e*e)) < 1e-11
    spins.append(2*np.imag(np.conj(e[0])*e[1])/np.sum(np.abs(e)**2))
assert abs(spins[0]+spins[1]) < 1e-11 and abs(abs(spins[0])-1) < 1e-11

# Quadratic, isotropic neighbourhood of a zero
for angle in (0.0, 0.3, 1.1, 2.0):
    r = 0.01*period
    value = plane_value([r*np.cos(angle), r*np.sin(angle)])
    assert abs(value/(0.75*G**2*r**2)-1) < 1e-3

# Arbitrary phases only translate the pattern
phases = rng.uniform(0, 2*np.pi, 3)
shift = np.linalg.solve((kv[1:]-kv[0])[:, :2], -(phases[1:]-phases[0]))
moved = points-np.array([shift[0], shift[1], 0])
assert np.allclose(intensity(points, kv, te, np.exp(1j*phases)),
                   intensity(moved, kv, te), atol=1e-10)


# Unequal amplitudes: searched minimum against the pair-difference formula
def imbalance_floor(amps):
    return 0.5*sum((amps[i]-amps[j])**2 for i in range(3) for j in range(i))


imbalance = 0.05
example_amps = np.array([np.sqrt(1+imbalance), 1, 1])
for amps in (np.array([1.2, 1.0, 0.9]), example_amps):
    found = min(minimize(lambda q: plane_value(wavelength*q, amps), s).fun
                for s in rng.uniform(-0.5, 0.5, (12, 2)))
    assert abs(found-imbalance_floor(amps)) < 1e-7
floor_imbalance = imbalance_floor(example_amps)


# Common tilt towards TM, for several angles
def pair_factor(theta, psi):
    return -0.5+1.5*np.sin(theta)**2*np.sin(psi)**2


for theta in (0.2, 0.7, 1.3):
    for psi in (0.1, 0.8, np.pi/2):
        kt, pol, _ = make_beams(k_air, theta, psi)
        C = (np.abs(np.exp(1j*points @ kt.T).sum(axis=1))**2-3)/2
        assert np.allclose(intensity(points, kt, pol),
                           3+2*pair_factor(theta, psi)*C, atol=1e-11)
theta_flat = np.arcsin(1/np.sqrt(3))
kt, pol, _ = make_beams(k_air, theta_flat, np.pi/2)
assert np.ptp(intensity(points, kt, pol)) < 1e-11
_, tm, _ = make_beams(n_resist*k_air, theta_resist, np.pi/2)
tm_values = intensity(np.array([[0, 0, 0], [0, site_spacing, 0]]), kv, tm)

# Tilt in air carried into the resist by matching tangential fields
tilt_air = np.radians(2.0)
ci, cr = np.cos(theta_air), np.cos(theta_resist)
t_te = np.linalg.solve([[1, -1], [-ci, -n_resist*cr]], [-1, -ci])[1]
t_tm = np.linalg.solve([[-ci, -cr], [1, -n_resist]], [-ci, -1])[1]
mixed = t_te*np.cos(tilt_air)*te+t_tm*np.sin(tilt_air)*tm
mixed /= np.linalg.norm(mixed[0])
floor_tilt = intensity(np.zeros(3), kv, mixed)[0]
tilt_resist = np.arctan(np.tan(tilt_air)/np.cos(theta_air-theta_resist))
assert abs(floor_tilt-9*(np.sin(theta_resist)*np.sin(tilt_resist))**2) < 1e-12

# Magnetic intensity at an electric zero
magnetic = np.sum(np.abs(np.cross(directions, te).sum(axis=0))**2)
assert abs(magnetic-9*np.sin(theta_resist)**2) < 1e-12

# Phase jitter and resist blur: averages of directly summed fields
nodes, weights = np.polynomial.hermite_e.hermegauss(14)
weights = weights/weights.sum()
jitter, blur = 0.1, 10.0
floor_jitter = 0.0
for i in range(14):
    for j in range(14):
        amps = np.exp(1j*jitter*np.column_stack(
            [np.full(14, nodes[i]), np.full(14, nodes[j]), nodes]))
        floor_jitter += weights[i]*weights[j]*np.sum(
            weights*np.sum(np.abs(amps @ te)**2, axis=1))
assert abs(floor_jitter-3*(1-np.exp(-jitter**2))) < 1e-10
bx, by = np.meshgrid(blur*nodes, blur*nodes)
blur_offsets = np.column_stack([bx.ravel(), by.ravel(), np.zeros(bx.size)])
blur_weights = np.outer(weights, weights).ravel()


def blurred(x, y):
    return blur_weights @ intensity(blur_offsets+np.array([x, y, 0]), kv, te)


blur_factor = np.exp(-G**2*blur**2/2)
floor_blur, peak_blur = blurred(0, 0), blurred(0, site_spacing)
assert abs(floor_blur-3*(1-blur_factor)) < 1e-9
assert abs(peak_blur-(3+1.5*blur_factor)) < 1e-9

# Linewidth: spectral average at a nominal zero far from the axis
linewidth, field_radius = 0.0005, 5.0e6
far_zero = np.array([round(field_radius/period)*period, 0, 0])
floor_line = sum(w*intensity(far_zero, kv*wavelength/(wavelength+linewidth*q),
                             te)[0] for q, w in zip(nodes, weights))
line_shift = field_radius*linewidth/wavelength
assert abs(floor_line/(0.75*G**2*line_shift**2)-1) < 0.01

# Absorbing film with residual substrate reflection: six explicit waves
reflection = 0.1
k_parallel = k_air*np.sin(theta_air)
kz = np.sqrt(((n_resist+1j*kappa_resist)*k_air)**2-k_parallel**2)
depths = np.linspace(0, thickness, 801)


def film_intensity(x, y, active):
    total = np.zeros((depths.size, 3), complex)
    for j in active:
        lateral = np.exp(1j*(kv[j, 0]*x+kv[j, 1]*y))
        for sign in (1, -1):
            wave_k = np.array([kv[j, 0], kv[j, 1], sign*kz])
            pol_j = np.cross(z_axis, wave_k)/k_parallel
            path = depths if sign == 1 else 2*thickness-depths
            strength = 1 if sign == 1 else reflection
            total += np.outer(strength*lateral*np.exp(1j*kz*path), pol_j)
    return np.sum(np.abs(total)**2, axis=1)


single = film_intensity(0, 0, [0])
assert np.max(film_intensity(0, 0, [0, 1, 2])) < 1e-20
assert np.allclose(film_intensity(0, site_spacing, [0, 1, 2])/single, 4.5)
depth_factor = single/np.mean(single)
absorption_loss = 1-np.exp(-2*kz.imag*thickness)

# Pillars of positive resist left where the dose stays below clearing
threshold = clearing_dose/beam_dose


def radius_x(level):
    return brentq(lambda r: plane_value([r, 0])-level, 0, period/2)


pillar_x = radius_x(threshold)
pillar_y = brentq(lambda r: plane_value([0, r])-threshold, 0, site_spacing)
pillar_quadratic = 2*np.sqrt(threshold/3)/G
pillar_blur = brentq(lambda r: blurred(r, 0)-threshold, 0, period/2)
pillar_small = radius_x(threshold/depth_factor.max())
pillar_large = radius_x(threshold/depth_factor.min())
u, v = np.meshgrid((np.arange(300)+0.5)/300, (np.arange(300)+0.5)/300)
cell = np.column_stack([period*(u+v/2).ravel(),
                        period*np.sqrt(3)/2*v.ravel(), np.zeros(u.size)])
cell_values = intensity(cell, kv, te)
mean_value = cell_values.mean()
assert abs(mean_value-3) < 1e-10
pillar_fraction = np.mean(cell_values < threshold)
peak = plane_value([0, site_spacing])


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Wavelength in air", wavelength, "nm")
show("Polar angle in air", np.degrees(theta_air), "deg")
show("Resist refractive index, real part", n_resist)
show("Resist refractive index, imaginary part", kappa_resist)
show("Resist thickness", thickness, "nm")
show("Polar angle in resist", np.degrees(theta_resist), "deg")
show("Period of zeros", period, "nm")
show("Spacing of neighbouring maxima", site_spacing, "nm")
show("G", G, "1/nm")
print(f"Largest searched minimum: {np.max(np.abs(low_values)):.1e} one-beam")
show("Searched maximum", high_values.max(), "one-beam")
show("Saddle", saddle, "one-beam")
show("Cell mean", mean_value, "one-beam")
show("Circularity at lower maximum", spins[0])
show("Circularity at upper maximum", spins[1])
show("Magnetic intensity at electric zero", magnetic, "one-beam")
show("TM in resist, value at TE zero", tm_values[0], "one-beam")
show("TM in resist, value at TE maximum", tm_values[1], "one-beam")
show("TM zero-contrast angle in medium", np.degrees(theta_flat), "deg")
show("One-beam dose", beam_dose, "mJ/cm2")
show("Clearing dose", clearing_dose, "mJ/cm2")
show("Dose at maximum", peak*beam_dose, "mJ/cm2")
show("Dose at saddle", saddle*beam_dose, "mJ/cm2")
show("Mean dose", mean_value*beam_dose, "mJ/cm2")
show("Clearing threshold", threshold, "one-beam")
show("Pillar radius towards next zero", pillar_x, "nm")
show("Pillar radius towards maximum", pillar_y, "nm")
show("Pillar radius, quadratic estimate", pillar_quadratic, "nm")
show("Pillar area fraction", 100*pillar_fraction, "%", 3)
show("Power excess of one beam", 100*imbalance, "%")
show("Floor from power excess", floor_imbalance, "one-beam", 3)
show("Common polarization tilt in air", np.degrees(tilt_air), "deg")
show("Common polarization tilt in resist", np.degrees(tilt_resist), "deg")
show("Floor from polarization tilt", floor_tilt, "one-beam", 3)
show("Phase jitter per beam, rms", jitter, "rad")
show("Floor from phase jitter", floor_jitter, "one-beam", 3)
show("Linewidth, rms", 1000*linewidth, "pm")
show("Distance from axis", field_radius/1e6, "mm")
show("Pattern displacement from linewidth, rms", line_shift, "nm", 3)
show("Floor from linewidth", floor_line, "one-beam", 3)
show("Resist blur, rms per axis", blur, "nm")
show("Blur factor on C", blur_factor)
show("Floor from blur", floor_blur, "one-beam", 3)
show("Maximum after blur", peak_blur, "one-beam")
show("Pillar radius after blur", pillar_blur, "nm")
show("Substrate amplitude reflection", reflection)
show("Absorption loss through film, one pass", 100*absorption_loss, "%", 3)
show("Smallest depth factor relative to mean", depth_factor.min(), "", 3)
show("Largest depth factor relative to mean", depth_factor.max(), "", 3)
show("Pillar radius at largest depth factor", pillar_small, "nm")
show("Pillar radius at smallest depth factor", pillar_large, "nm")
print("tests ok")
```

It prints:

```
Wavelength in air: 355 nm
Polar angle in air: 45 deg
Resist refractive index, real part: 1.7
Resist refractive index, imaginary part: 0.01
Resist thickness: 200 nm
Polar angle in resist: 24.58 deg
Period of zeros: 334.7 nm
Spacing of neighbouring maxima: 193.2 nm
G: 0.02168 1/nm
Largest searched minimum: 4.7e-13 one-beam
Searched maximum: 4.5 one-beam
Saddle: 4 one-beam
Cell mean: 3 one-beam
Circularity at lower maximum: -1
Circularity at upper maximum: 1
Magnetic intensity at electric zero: 1.557 one-beam
TM in resist, value at TE zero: 1.557 one-beam
TM in resist, value at TE maximum: 3.721 one-beam
TM zero-contrast angle in medium: 35.26 deg
One-beam dose: 20 mJ/cm2
Clearing dose: 30 mJ/cm2
Dose at maximum: 90 mJ/cm2
Dose at saddle: 80 mJ/cm2
Mean dose: 60 mJ/cm2
Clearing threshold: 1.5 one-beam
Pillar radius towards next zero: 70.21 nm
Pillar radius towards maximum: 70.13 nm
Pillar radius, quadratic estimate: 65.24 nm
Pillar area fraction: 16 %
Power excess of one beam: 5 %
Floor from power excess: 0.00061 one-beam
Common polarization tilt in air: 2 deg
Common polarization tilt in resist: 2.134 deg
Floor from polarization tilt: 0.00216 one-beam
Phase jitter per beam, rms: 0.1 rad
Floor from phase jitter: 0.0299 one-beam
Linewidth, rms: 0.5 pm
Distance from axis: 5 mm
Pattern displacement from linewidth, rms: 7.04 nm
Floor from linewidth: 0.0174 one-beam
Resist blur, rms per axis: 10 nm
Blur factor on C: 0.9768
Floor from blur: 0.0697 one-beam
Maximum after blur: 4.465 one-beam
Pillar radius after blur: 69.23 nm
Substrate amplitude reflection: 0.1
Absorption loss through film, one pass: 7.49 %
Smallest depth factor relative to mean: 0.807
Largest depth factor relative to mean: 1.22
Pillar radius at largest depth factor: 62.69 nm
Pillar radius at smallest depth factor: 79.92 nm
tests ok
```
